# The Γ–X Conduction Valley Crossing in AlGaAs: a program that tests the result

```python
# Result under test: in Al(x)Ga(1-x)As the lower of the Gamma and X
# conduction valleys changes exactly once for 0 <= x <= 1, near x = 0.45.
# x: aluminium fraction; gaps in eV from the common valence maximum.
# separation D = E_X - E_Gamma; L valley and other material data are rough
# values, used only to size effects left out of the two-valley model.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def gap_gamma(x):
    return 1.424 + 1.247 * x


def gap_x(x):
    return 1.900 + 0.125 * x + 0.143 * x**2


L_OFFSET, L_SLOPE = 0.28, 0.64   # rough: L above Gamma in GaAs; eV per x


def gap_l(x):
    return 1.424 + L_OFFSET + L_SLOPE * x


def separation(x):
    return gap_x(x) - gap_gamma(x)


def crossing(extra=0.0):
    """Composition where the separation plus an extra shift (eV) vanishes."""
    return brentq(lambda x: separation(x) + extra, 0.0, 1.0, xtol=1e-13)


# Closed-form root and its companion
c0, c1, c2 = 1.900 - 1.424, 1.247 - 0.125, 0.143
root_term = np.sqrt(c1**2 - 4 * c2 * c0)
xc = 2 * c0 / (c1 + root_term)
other_root = (c1 + root_term) / (2 * c2)

# Direct scan for the lowest valley, without using the quadratic
grid = np.linspace(0, 1, 100001)
lowest = np.argmin([gap_gamma(grid), gap_x(grid)], axis=0)
changes = np.flatnonzero(np.diff(lowest))
assert len(changes) == 1
assert lowest[0] == 0 and lowest[-1] == 1
scan_xc = 0.5 * (grid[changes[0]] + grid[changes[0] + 1])
assert abs(scan_xc - xc) < 1.1e-5
assert abs(separation(other_root)) < 1e-10 and other_root > 1

# Separation falls everywhere, with the stated bound on its slope
numerical_slope = np.diff(separation(grid)) / np.diff(grid)
slope_bound = -c1 + 2 * c2
assert numerical_slope.max() <= slope_bound + 1e-8
assert slope_bound < 0


# Kink of the minimum gap, by one-sided finite differences
def minimum_gap(x):
    return min(gap_gamma(x), gap_x(x))


h = 1e-5
left_slope = (minimum_gap(xc - h) - minimum_gap(xc - 2 * h)) / h
right_slope = (minimum_gap(xc + 2 * h) - minimum_gap(xc + h)) / h
x_slope = 0.125 + 2 * 0.143 * xc
assert abs(left_slope - 1.247) < 1e-5
assert abs(right_slope - x_slope) < 2e-5

# Sensitivity law against the re-solved crossing; second order is ~1e-5
steepness = c1 - 2 * c2 * xc
for delta in (-0.010, 0.010):
    assert abs(crossing(delta) - xc - delta / steepness) < 5e-5

# L valley: where it comes closest, and the window if it is lower
l_height = gap_l(grid) - np.minimum(gap_gamma(grid), gap_x(grid))
closest_x = grid[np.argmin(l_height)]
assert abs(closest_x - xc) < 2e-5
l_margin = gap_l(xc) - gap_gamma(xc)
assert l_margin > 0
l_lowering = 0.020
depth = l_lowering - l_margin
window_low = xc - depth / (1.247 - L_SLOPE)
window_high = xc + depth / (L_SLOPE - x_slope)
three = np.argmin([gap_gamma(grid), gap_x(grid),
                   gap_l(grid) - l_lowering], axis=0)
window = grid[three == 2]
# the X curvature, left out of the window law, moves the edge by < 1e-3
assert abs(window[0] - window_low) < 1e-3
assert abs(window[-1] - window_high) < 1e-3

# Temperature: rough Varshni coefficients, eV/K and K
VARSHNI_GAMMA, VARSHNI_X, VARSHNI_T = 0.54e-3, 0.46e-3, 200.0


def thermal_shift(temp):
    """Change of the separation (eV) from its value at 300 K."""
    def term(t):
        return t**2 / (t + VARSHNI_T)
    return (VARSHNI_GAMMA - VARSHNI_X) * (term(temp) - term(300.0))


# Coherent strain on GaAs: rough mismatch, elastic ratio, potentials in eV
MISMATCH, C12_OVER_C11 = 0.0014, 0.45
HYDRO_GAMMA_MINUS_X, SHEAR_X = -9.0, 6.0
e_plane = -MISMATCH * xc
e_normal = -2 * C12_OVER_C11 * e_plane
volume_strain = 2 * e_plane + e_normal
strain_shift = (SHEAR_X * (e_plane - volume_strain / 3)
                - HYDRO_GAMMA_MINUS_X * volume_strain)

# Upward bending of the Gamma gap above x = 0.45, rough coefficient in eV
gamma_bend = 1.1 * (0.60 - 0.45)**2

# Thermal population; rough density-of-states masses, all valleys included
MASS_GAMMA, MASS_X, MASS_L = 0.10, 0.79, 0.60
TEMP = 300.0
kt = const.k * TEMP / const.e
weight_x = (MASS_X / MASS_GAMMA)**1.5
weight_l = (MASS_L / MASS_GAMMA)**1.5


def others_over_gamma(x):
    """Boltzmann ratio of electrons in X and L to electrons in Gamma."""
    return (weight_x * np.exp(-separation(x) / kt)
            + weight_l * np.exp(-(gap_l(x) - gap_gamma(x)) / kt))


half_x = brentq(lambda x: others_over_gamma(x) - 1, 0.1, xc)
gamma_share = 1 / (1 + others_over_gamma(xc))


def density(mass, eta):
    """Fermi-Dirac density (cm^-3); eta = (Fermi level - edge)/kT."""
    prefactor = (2 * mass * const.m_e * const.k * TEMP
                 / const.hbar**2)**1.5 / (2 * np.pi**2)
    integral = quad(lambda s: 2 * s**2 / (1 + np.exp(s**2 - eta)),
                    0, 7, epsabs=0, epsrel=1e-9)[0]
    return prefactor * integral * 1e-6


def half_composition(total):
    """Composition where Gamma holds half of the total density."""
    eta = brentq(lambda e: density(MASS_GAMMA, e) / (total / 2) - 1, -15, 8)

    def balance(x):
        in_x = density(MASS_X, eta - separation(x) / kt)
        in_l = density(MASS_L, eta - (gap_l(x) - gap_gamma(x)) / kt)
        return (in_x + in_l) / (total / 2) - 1
    return brentq(balance, 0.1, 0.5)


assert abs(half_composition(1e14) - half_x) < 1e-4
doped_density = 1e18
half_doped = half_composition(doped_density)
assert half_x < xc and half_doped < xc

wavelength = const.h * const.c / (const.e * gap_gamma(xc)) * 1e9

print(f"D at x=0: {separation(0):.3f} eV")
print(f"D at x=1: {separation(1):.3f} eV")
print(f"largest slope of D on [0,1]: {slope_bound:.3f} eV per unit x")
print(f"D at x=0.44: {separation(0.44) * 1e3:.2f} meV")
print(f"D at x=0.46: {separation(0.46) * 1e3:.2f} meV")
estimate = c0 / c1
print(f"estimate without quadratic term: x = {estimate:.4f}")
for count in range(1, 4):
    estimate = (c0 + c2 * estimate**2) / c1
    print(f"iteration {count}: x = {estimate:.4f}")
print(f"square root in the solution: {root_term:.5f} eV")
print(f"crossing x_c: {xc:.5f} = {100 * xc:.1f} percent Al")
print(f"crossing found by scan: {scan_xc:.5f}")
print(f"other root: {other_root:.3f}")
print(f"gap at crossing: {gap_gamma(xc):.4f} eV = {wavelength:.1f} nm")
print(f"slope of minimum gap below x_c: {left_slope:.3f} eV per unit x")
print(f"slope of minimum gap just above x_c: {right_slope:.3f} eV per unit x")
print(f"steepness |D'| at x_c: {steepness:.4f} eV per unit x")
print(f"crossing shift for +10 meV in D: {crossing(0.010) - xc:+.4f}")
for x in (0.30, 0.60):
    print(f"x={x:.2f}: Gamma {gap_gamma(x):.4f} eV, X {gap_x(x):.4f} eV")
    print(f"x={x:.2f}: D = {separation(x) * 1e3:.1f} meV")
print(f"rough L input: offset {L_OFFSET} eV, slope {L_SLOPE} eV per unit x")
print(f"L above crossing (rough): {l_margin * 1e3:.1f} meV")
print(f"L lowered by {l_lowering * 1e3:.0f} meV: depth {depth * 1e3:.1f} meV")
print(f"L window, first order: x = {window_low:.3f} to {window_high:.3f}")
print(f"L window, scan: x = {window[0]:.3f} to {window[-1]:.3f}")
print(f"rough Varshni alpha Gamma: {VARSHNI_GAMMA * 1e3:.2f} meV/K")
print(f"rough Varshni alpha X: {VARSHNI_X * 1e3:.2f} meV/K")
print(f"rough Varshni beta, both: {VARSHNI_T:.0f} K")
for temp in (77.0, 400.0):
    shift = thermal_shift(temp)
    print(f"{temp:.0f} K: D shift {shift * 1e3:+.1f} meV, "
          f"x_c = {crossing(shift):.3f}")
print(f"rough AlAs/GaAs mismatch: {MISMATCH * 100:.2f} percent")
print(f"rough elastic ratio C12/C11: {C12_OVER_C11}")
print(f"rough Gamma-minus-X volume potential: {HYDRO_GAMMA_MINUS_X} eV")
print(f"rough X shear potential: {SHEAR_X} eV")
print(f"in-plane strain at x_c: {e_plane * 100:.3f} percent")
print(f"strain: D shift {strain_shift * 1e3:+.1f} meV, "
      f"x_c = {crossing(strain_shift):.3f}")
print(f"extra Gamma gap at x=0.60 (rough): {gamma_bend * 1e3:.0f} meV")
print(f"rough DOS masses G, X, L: {MASS_GAMMA}, {MASS_X}, {MASS_L} m_e")
print(f"kT at {TEMP:.0f} K: {kt * 1e3:.2f} meV")
print(f"DOS weights relative to Gamma: X {weight_x:.1f}, L {weight_l:.1f}")
print(f"Gamma share of electrons at x_c: {100 * gamma_share:.1f} percent")
print(f"half of electrons outside Gamma, dilute: x = {half_x:.3f}")
print(f"same at {doped_density:.0e} cm^-3: x = {half_doped:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
D at x=0: 0.476 eV
D at x=1: -0.503 eV
largest slope of D on [0,1]: -0.836 eV per unit x
D at x=0.44: 10.00 meV
D at x=0.46: -9.86 meV
estimate without quadratic term: x = 0.4242
iteration 1: x = 0.4472
iteration 2: x = 0.4497
iteration 3: x = 0.4500
square root in the solution: 0.99328 eV
crossing x_c: 0.45006 = 45.0 percent Al
crossing found by scan: 0.45006
other root: 7.396
gap at crossing: 1.9852 eV = 624.5 nm
slope of minimum gap below x_c: 1.247 eV per unit x
slope of minimum gap just above x_c: 0.254 eV per unit x
steepness |D'| at x_c: 0.9933 eV per unit x
crossing shift for +10 meV in D: +0.0101
x=0.30: Gamma 1.7981 eV, X 1.9504 eV
x=0.30: D = 152.3 meV
x=0.60: Gamma 2.1722 eV, X 2.0265 eV
x=0.60: D = -145.7 meV
rough L input: offset 0.28 eV, slope 0.64 eV per unit x
L above crossing (rough): 6.8 meV
L lowered by 20 meV: depth 13.2 meV
L window, first order: x = 0.428 to 0.484
L window, scan: x = 0.428 to 0.485
rough Varshni alpha Gamma: 0.54 meV/K
rough Varshni alpha X: 0.46 meV/K
rough Varshni beta, both: 200 K
77 K: D shift -12.7 meV, x_c = 0.437
400 K: D shift +6.9 meV, x_c = 0.457
rough AlAs/GaAs mismatch: 0.14 percent
rough elastic ratio C12/C11: 0.45
rough Gamma-minus-X volume potential: -9.0 eV
rough X shear potential: 6.0 eV
in-plane strain at x_c: -0.063 percent
strain: D shift -8.6 meV, x_c = 0.441
extra Gamma gap at x=0.60 (rough): 25 meV
rough DOS masses G, X, L: 0.1, 0.79, 0.6 m_e
kT at 300 K: 25.85 meV
DOS weights relative to Gamma: X 22.2, L 14.7
Gamma share of electrons at x_c: 2.9 percent
half of electrons outside Gamma, dilute: x = 0.335
same at 1e+18 cm^-3: x = 0.327
ALL CHECKS PASSED
```
